# Self-Stress and Boron Diffusion in a Coherently Constrained Silicon Layer: verification in Python

```python
# Self-stress correction to boron diffusion in a coherent silicon layer.
# Result under test, for diffusion along the layer normal:
#   D/Dstar = 1 + phi                              (neutral solute)
#   D/Dstar = 1 + (1-x)*c/sqrt(c^2+4*ni^2) + phi    (ionised acceptor, dilute holes)
#   phi = 2*Omega*Y*eta^2*x*(1-x)/kT
# x: boron site fraction, c: boron concentration, Omega: volume per site,
# eta: stress-free linear strain per unit x, Y: biaxial modulus of the layer,
# ni: intrinsic carrier density, Dstar: diffusivity that defines the mobility.
# Energies are in eV, lengths in nm, stiffness in eV/nm^3 unless labelled.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

GPA = 1e9 * 1e-27 / const.e            # one GPa in eV/nm^3
temperature = 1000.0 + 273.15
kT = const.k * temperature / const.e
lattice = 0.5431                       # nm
omega = lattice**3 / 8
c11, c12, c44 = 166.0, 64.0, 80.0      # GPa, rough silicon values
eta = -0.25                            # rough value for boron in silicon
conc = 1e20                            # cm^-3
ni = 1e19                              # cm^-3, rough value at 1000 C
layer_nm, wafer_nm = 100.0, 500e3
x_b = conc * omega * 1e-21

stiff = np.zeros((6, 6))
stiff[:3, :3] = c12
stiff[range(3), range(3)] = c11
stiff[range(3, 6), range(3, 6)] = c44
stiff *= GPA
unit = np.array([1.0, 1, 1, 0, 0, 0])
N001 = np.array([0.0, 0.0, 1.0])
N111 = np.ones(3) / np.sqrt(3)


def site_energy(x, strain):
    """Elastic energy per site at a given total strain (Voigt, eV)."""
    elastic = strain - eta * x * unit
    return 0.5 * omega * elastic @ stiff @ elastic


def layer_state(x, normal=N001, kappa=0.0):
    """Minimise energy over all strains compatible with a rigid substrate."""
    n1, n2, n3 = normal
    patterns = np.array([[n1, 0, 0], [0, n2, 0], [0, 0, n3],
                         [0, n3, n2], [n3, 0, n1], [n2, n1, 0]])
    c_now = stiff * (1 + kappa * x)
    amplitude = np.linalg.solve(patterns.T @ c_now @ patterns,
                                patterns.T @ c_now @ (eta * x * unit))
    elastic = patterns @ amplitude - eta * x * unit
    stress = c_now @ elastic
    return 0.5 * omega * elastic @ stress, stress


def layer_potential(x, step=1e-4):
    """Elastic part of the diffusion potential from energy differences."""
    return (layer_state(x + step)[0] - layer_state(x - step)[0]) / (2 * step)


# Derived closed forms
Y001 = c11 + c12 - 2 * c12**2 / c11
Y111 = 6 * c44 * (c11 + 2 * c12) / (c11 + 2 * c12 + 4 * c44)
coefficient = 2 * omega * Y001 * GPA * eta**2      # eV


def phi(x):
    return coefficient * x * (1 - x) / kT


# Test: diffusion potential at fixed, general strain
strain = np.array([0.002, -0.001, 0.0015, 0.0007, -0.0004, 0.0011])
step = 1e-4
numeric = (site_energy(0.01 + step, strain)
           - site_energy(0.01 - step, strain)) / (2 * step)
stress = stiff @ (strain - eta * 0.01 * unit)
assert np.isclose(numeric, -omega * eta * stress[:3].sum(), rtol=1e-7)

# Test: stress, modulus and potential of the coherent layer
_, layer_stress = layer_state(x_b)
assert np.allclose(layer_stress[:2] / GPA, -Y001 * eta * x_b, rtol=1e-9)
assert np.allclose(layer_stress[2:] / GPA, 0, atol=1e-10)
for normal, modulus in ((N001, Y001), (N111, Y111)):
    energy = layer_state(x_b, normal)[0]
    assert np.isclose(energy / (omega * GPA * (eta * x_b)**2), modulus,
                      rtol=1e-9)
assert np.isclose(layer_potential(x_b), coefficient * x_b, rtol=1e-7)

# Test: stiffness varying with composition
kappa = 1.0
h = 5e-4
curvature = [(layer_state(x_b + h, N001, k)[0]
              - 2 * layer_state(x_b, N001, k)[0]
              + layer_state(x_b - h, N001, k)[0]) / h**2
             for k in (0.0, kappa)]
stiffness_change = curvature[1] / curvature[0] - 1
assert np.isclose(stiffness_change, 3 * kappa * x_b, rtol=1e-5)


def hopping_diffusivity(x0, v_par=0.0):
    """Decay of a small wave in a ring of planes; unit: rate * spacing^2."""
    count, relative = 32, 1e-4
    wave = np.cos(2 * np.pi * np.arange(count) / count)
    x = x0 * (1 + relative * wave)
    mu = np.array([layer_potential(value) for value in x])
    sigma = np.array([layer_state(value)[1][0] for value in x])
    x_next, mu_next = np.roll(x, -1), np.roll(mu, -1)
    sigma_mid = 0.5 * (sigma + np.roll(sigma, -1))
    half = (mu_next - mu) / (2 * kT)
    flux = np.exp(sigma_mid * v_par / kT) * (
        x * (1 - x_next) * np.exp(-half) - x_next * (1 - x) * np.exp(half))
    change = np.roll(flux, 1) - flux
    decay = -2 * np.mean(change * wave) / (x0 * relative)
    return decay / (2 - 2 * np.cos(2 * np.pi / count))


# Test: diffusivity from hopping against the derived law
v_par = 0.3 * omega                    # round illustrative activation volume
mobility_factor = np.exp(layer_stress[0] * v_par / kT)
hop_D = hopping_diffusivity(x_b)
assert np.isclose(hop_D - 1, phi(x_b), rtol=1e-5)
assert np.isclose(hopping_diffusivity(0.1) - 1, phi(0.1), rtol=1e-5)
assert np.isclose(hopping_diffusivity(x_b, v_par),
                  (1 + phi(x_b)) * mobility_factor, rtol=1e-6)
eta = -eta                             # an oversized solute spreads faster too
assert np.isclose(hopping_diffusivity(x_b), hop_D, rtol=1e-9)
eta = -eta

# Carriers: hole density of states from a round mass of one electron mass
nv = 2 * (2 * np.pi * const.m_e * const.k * temperature / const.h**2)**1.5
nv *= 1e-6                             # cm^-3


def hole_density(level, states, degenerate):
    if not degenerate:
        return states * np.exp(level)
    top = np.sqrt(max(level, 0.0) + 40)
    value = quad(lambda t: 2 * t * t / (1 + np.exp(t * t - level)), 0, top,
                 epsabs=0, epsrel=1e-11, limit=200)[0]
    return states * 2 / np.sqrt(np.pi) * value


def hole_level(c, states, degenerate):
    """Reduced hole chemical potential from local neutrality."""
    def charge(level):
        electrons = ni**2 / states * np.exp(-level)
        return (hole_density(level, states, degenerate) - electrons - c) / ni
    return brentq(charge, -40, 20, xtol=1e-13, maxiter=500)


def full_factor(c, states, degenerate, elastic=True):
    """D/Dstar from numerical differentiation of the whole potential."""
    def potential(value):
        x = value * omega * 1e-21
        result = np.log(x / (1 - x)) + hole_level(value, states, degenerate)
        return result + (layer_potential(x) / kT if elastic else 0.0)
    d = 1e-3
    slope = (potential(c * np.exp(d)) - potential(c * np.exp(-d))) / (2 * d)
    return (1 - c * omega * 1e-21) * slope


def field_factor(c):
    x = c * omega * 1e-21
    return 1 + (1 - x) * c / np.sqrt(c**2 + 4 * ni**2)


# Test: built-in field and self-stress together
for c in (1e19, 3e19, 1e20):
    expected = field_factor(c) + phi(c * omega * 1e-21)
    assert np.isclose(full_factor(c, nv, False), expected, rtol=2e-6)
assert np.isclose(full_factor(conc, 1e4 * nv, True),
                  field_factor(conc) + phi(x_b), rtol=1e-4)
degenerate_field = full_factor(conc, nv, True, elastic=False)
holes = hole_density(hole_level(conc, nv, False), nv, False)

# Test: stress relief of a free plate, from its direct energy minimum
def plate_relief(t):
    return t + 3 * t * (1 - t)**2


ratio, points = 0.01, 10000
z = (np.arange(points) + 0.5) / points - 0.5
misfit = (z > 0.5 - ratio).astype(float)
line = np.polyfit(z, misfit, 1)
assert np.isclose(np.polyval(line, 0.5 - ratio / 2), plate_relief(ratio),
                  rtol=1e-5)

# Critical thickness: force on a threading 60-degree dislocation
burgers = lattice / np.sqrt(2)
poisson = c12 / (c11 + c12)
shear = Y001 * (1 - poisson) / (2 * (1 + poisson))


def net_force(thickness):
    drive = Y001 * abs(eta * x_b) * thickness * burgers * 0.5
    drag = (shear * burgers**2 * (1 - poisson / 4)
            / (4 * np.pi * (1 - poisson)) * (np.log(thickness / burgers) + 1))
    return drive - drag


critical = brentq(net_force, 10 * burgers, 1e5)
assert layer_nm < critical

phi_b = phi(x_b)
total = field_factor(conc) + phi_b
softening = 0.10                       # round illustrative loss of stiffness
print(f"Temperature: {temperature:.2f} K")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Lattice parameter: {lattice:.4f} nm")
print(f"Volume per site: {omega:.5f} nm^3")
print(f"Stiffness C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Composition strain coefficient eta: {eta:.2f}")
print(f"Boron concentration: {conc:.1e} cm^-3")
print(f"Boron site fraction: {x_b:.6f}")
print(f"Stress-free strain eta*x: {eta * x_b:.3e}")
print(f"Biaxial modulus (001): {Y001:.1f} GPa")
print(f"In-plane layer stress: {layer_stress[0] / GPA * 1e3:.1f} MPa")
print(f"Elastic coefficient 2*Omega*Y*eta^2: {coefficient:.3f} eV")
print(f"Elastic part of potential: {layer_potential(x_b) * 1e3:.3f} meV")
print(f"Self-stress correction phi: {100 * phi_b:.2f} % of Dstar")
print(f"Same from hopping model: {100 * (hop_D - 1):.2f} % of Dstar")
for trial in (-0.20, -0.30):
    print(f"phi for eta = {trial:.2f}: "
          f"{100 * phi_b * (trial / eta)**2:.2f} % of Dstar")
for c in (1e19, 3e19):
    print(f"phi at {c:.0e} cm^-3: "
          f"{100 * phi(c * omega * 1e-21):.2f} % of Dstar")
print(f"Dilute estimate of c where phi = 1: "
      f"{kT / coefficient / omega * 1e21:.2e} cm^-3")
print(f"Intrinsic density ni: {ni:.1e} cm^-3")
print(f"Field factor without self-stress: {field_factor(conc):.4f}")
print(f"D/Dstar with field and self-stress: {total:.4f}")
print(f"Increase of total D by self-stress (dilute holes): "
      f"{100 * phi_b / field_factor(conc):.2f} %")
print(f"Hole density of states (mass 1 m_e): {nv:.2e} cm^-3")
print(f"Field factor with hole degeneracy: {degenerate_field:.4f}")
print(f"Change of field factor by degeneracy: "
      f"{100 * (degenerate_field / field_factor(conc) - 1):.2f} %")
print(f"p/ni (Dstar enhancement if holes were dilute): {holes / ni:.2f}")
print(f"Illustrative in-plane activation volume: +/-{v_par / omega:.1f} Omega")
print(f"Dstar change, positive volume: {100 * (mobility_factor - 1):.2f} %")
print(f"Dstar change, negative volume: {100 * (1 / mobility_factor - 1):.2f} %")
print(f"phi with stiffness {100 * softening:.0f} % lower: "
      f"{100 * phi_b * (1 - softening):.2f} % of Dstar")
print(f"Relative change of phi for kappa = {kappa:.0f}: "
      f"{100 * stiffness_change:.2f} %")
print(f"Biaxial modulus (111): {Y111:.1f} GPa")
print(f"phi for a (111) layer: {100 * phi_b * Y111 / Y001:.2f} % of Dstar")
print(f"Layer thickness: {layer_nm:.0f} nm")
print(f"Plate thickness: {wafer_nm / 1e3:.0f} um")
print(f"Stress relief by plate stretch and bending: "
      f"{100 * plate_relief(layer_nm / wafer_nm):.3f} %")
print(f"Critical thickness for dislocations: {critical:.0f} nm")
print("all good")
```

Printed output:

```
Temperature: 1273.15 K
Thermal energy kT: 0.1097 eV
Lattice parameter: 0.5431 nm
Volume per site: 0.02002 nm^3
Stiffness C11, C12, C44: 166, 64, 80 GPa
Composition strain coefficient eta: -0.25
Boron concentration: 1.0e+20 cm^-3
Boron site fraction: 0.002002
Stress-free strain eta*x: -5.006e-04
Biaxial modulus (001): 180.7 GPa
In-plane layer stress: 90.4 MPa
Elastic coefficient 2*Omega*Y*eta^2: 2.822 eV
Elastic part of potential: 5.651 meV
Self-stress correction phi: 5.14 % of Dstar
Same from hopping model: 5.14 % of Dstar
phi for eta = -0.20: 3.29 % of Dstar
phi for eta = -0.30: 7.40 % of Dstar
phi at 1e+19 cm^-3: 0.51 % of Dstar
phi at 3e+19 cm^-3: 1.54 % of Dstar
Dilute estimate of c where phi = 1: 1.94e+21 cm^-3
Intrinsic density ni: 1.0e+19 cm^-3
Field factor without self-stress: 1.9786
D/Dstar with field and self-stress: 2.0300
Increase of total D by self-stress (dilute holes): 2.60 %
Hole density of states (mass 1 m_e): 2.19e+20 cm^-3
Field factor with hole degeneracy: 2.1374
Change of field factor by degeneracy: 8.03 %
p/ni (Dstar enhancement if holes were dilute): 10.10
Illustrative in-plane activation volume: +/-0.3 Omega
Dstar change, positive volume: 3.14 %
Dstar change, negative volume: -3.04 %
phi with stiffness 10 % lower: 4.63 % of Dstar
Relative change of phi for kappa = 1: 0.60 %
Biaxial modulus (111): 229.8 GPa
phi for a (111) layer: 6.54 % of Dstar
Layer thickness: 100 nm
Plate thickness: 500 um
Stress relief by plate stretch and bending: 0.080 %
Critical thickness for dislocations: 347 nm
all good
```
